# Radical loss in a closed-end nanopore at Thiele modulus two: a numerical check

```python
"""Effectiveness of a closed-end pore with first-order radical loss.

Result under test: average loss rate / rate at uniform mouth density
    eta = tanh(phi)/phi,  phi = L*sqrt(k/D),  so eta(2) = 0.482.
L pore length, d pore diameter, D diffusivity, k volume loss constant,
gamma loss probability per wall collision, vbar mean thermal speed.
For free-molecular flow: k = gamma*vbar/d, D = d*vbar/3,
and therefore phi = (L/d)*sqrt(3*gamma).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, solve_toeplitz


def eta_formula(phi):
    return np.tanh(phi) / phi


def solve_pore(phi, mouth_resistance=0.0, end_loss=0.0, cells=4000):
    """Finite-volume solution of c'' = phi^2 c on 0 < s < 1.

    Outside density is 1; c(0) = 1 - mouth_resistance*flux,
    and -c'(1) = end_loss*c(1).
    Returns cell centres, densities, and flux through the mouth.
    """
    h = 1.0 / cells
    mouth_link = 1.0 / (h / 2 + mouth_resistance)
    end_link = end_loss / (1 + end_loss * h / 2)
    bands = np.zeros((3, cells))
    bands[0, 1:] = -1 / h
    bands[2, :-1] = -1 / h
    bands[1] = 2 / h + phi**2 * h
    bands[1, 0] = 1 / h + mouth_link + phi**2 * h
    bands[1, -1] = 1 / h + end_link + phi**2 * h
    source = np.zeros(cells)
    source[0] = mouth_link
    c = solve_banded((1, 1), bands, source)
    s = (np.arange(cells) + 0.5) * h
    return s, c, mouth_link * (1 - c[0])


def view_factor(x):
    """Fraction of cosine-emitted flights from a cylinder wall that
    travel farther than x diameters in one axial direction."""
    root = np.sqrt(x * x + 1)
    return 0.25 / (root * (x * x + 0.5 + x * root))


def eta_free_molecular(length_over_d, gamma, step=0.1):
    """Mean wall collision flux relative to that at mouth density.

    The inert end acts as a mirror, so the pore is half of a tube of
    double length with both ends open.
    """
    n = int(round(2 * length_over_d / step))
    x = (np.arange(n) + 0.5) * step
    direct = view_factor(x) + view_factor(2 * length_over_d - x)
    j = np.arange(1, n)
    kernel = np.empty(n)
    kernel[0] = 2 * (view_factor(0.0) - view_factor(step / 2))
    kernel[1:] = view_factor((j - 0.5) * step) - view_factor((j + 0.5) * step)
    column = -(1 - gamma) * kernel
    column[0] += 1
    return solve_toeplitz(column, direct).mean()


# Profile, average, mouth flux and limits against the numerical solution
for test_phi in (0.3, 1.0, 2.0, 5.0):
    s, c, flux = solve_pore(test_phi)
    profile = np.cosh(test_phi * (1 - s)) / np.cosh(test_phi)
    assert np.max(abs(c - profile)) < 1e-5
    assert abs(c.mean() - eta_formula(test_phi)) < 1e-5
    assert abs(flux - test_phi * np.tanh(test_phi)) < 1e-4
small_eta = solve_pore(0.2)[1].mean()
large_eta = solve_pore(10.0)[1].mean()
assert abs(small_eta - (1 - 0.2**2 / 3)) < 5e-4
assert abs(large_eta - 1 / 10.0) < 1e-4

phi = 2.0
s, c, mouth_flux = solve_pore(phi)
eta_numeric = c.mean()
eta = eta_formula(phi)
assert round(100 * eta_numeric) == 48

# One-sided wall flux of a Maxwell gas is a quarter of density times vbar
# (speeds in units of sqrt(2kT/m))
one_sided = quad(lambda u: u * np.exp(-u * u) / np.sqrt(np.pi), 0, np.inf)[0]
mean_speed = quad(lambda u: 4 / np.sqrt(np.pi) * u**3 * np.exp(-u * u),
                  0, np.inf)[0]
assert abs(one_sided / mean_speed - 0.25) < 1e-8

# Sampled cosine-law flights across a cylinder, lengths in diameters
rng = np.random.default_rng(7)
samples = 1_000_000
cos_t = np.sqrt(rng.random(samples))
sin_t = np.sqrt(1 - cos_t**2)
azimuth = 2 * np.pi * rng.random(samples)
axial = sin_t * np.cos(azimuth)
side = sin_t * np.sin(azimuth)
flight = cos_t / (cos_t**2 + side**2)
mean_flight = flight.mean()
assert abs(mean_flight - 1) < 0.01          # sampling error about 0.001
for reach in (0.3, 1.0, 2.0):
    fraction = np.mean(flight * axial > reach)
    assert abs(fraction - view_factor(reach)) < 0.002
# Mean square axial step, from the view factor by integration by parts
mean_square_step = 4 * quad(lambda x: x * view_factor(x), 0, np.inf)[0]
assert abs(mean_square_step - 2 / 3) < 1e-6

# Worked example: round model inputs, SI inside the program
d = 2e-9
L = 100e-9
T = 300.0
pressure = 1.0 * const.torr
n0 = 1e14 * 1e6
mass = 16 * const.atomic_mass
atom_size = 0.3e-9
site_density = 1e18
gamma = (phi * d / L)**2 / 3
vbar = np.sqrt(8 * const.k * T / (np.pi * mass))
D = d * vbar / 3
k = gamma * vbar / d
assert abs(L * np.sqrt(k / D) - phi) < 1e-10
full_rate = k * n0
average_rate = full_rate * eta

# Entrance resistance and reactive end wall
resistance = 2 * D / (vbar * L)
eta_mouth = eta / (1 + resistance * phi * np.tanh(phi))
assert abs(solve_pore(phi, mouth_resistance=resistance)[1].mean()
           - eta_mouth) < 1e-5
end_loss = gamma * vbar * L / (4 * D)
b = end_loss / phi
eta_end = ((np.sinh(phi) + b * (np.cosh(phi) - 1))
           / (phi * (np.cosh(phi) + b * np.sinh(phi))))
assert abs(solve_pore(phi, end_loss=end_loss)[1].mean() - eta_end) < 1e-5

# Collision-by-collision transport, without a diffusion equation.
# The diffusion picture has errors that shrink as L/d grows, hence the
# tolerances.
eta_flight = eta_free_molecular(L / d, gamma)
eta_flight_long = eta_free_molecular(2 * L / d, gamma / 4)
assert abs(eta_flight / eta_mouth - 1) < 0.03
assert abs(eta_flight / eta - 1) < 0.07
assert abs(eta_flight_long - eta) < 0.75 * abs(eta_flight - eta)

# Other neglected effects
phi_narrow = L * np.sqrt(3 * gamma) / (d - atom_size)
phi_double = phi * np.sqrt(2)
cross_section = np.pi * atom_size**2
free_path = const.k * T / (np.sqrt(2) * cross_section * pressure)
radical_collisions = np.sqrt(2) * cross_section * n0 * vbar
settling_time = L**2 / D
site_time = site_density / (gamma * n0 * vbar / 4)
assert free_path > 100 * d
assert radical_collisions < 0.01 * k

print(f"Thiele modulus phi: {phi:.1f}")
print(f"eta from formula tanh(phi)/phi: {eta:.4f}")
print(f"eta from numerical solution: {eta_numeric:.4f}")
print(f"Mouth flux -c'(0), numerical: {mouth_flux:.4f}")
print(f"tanh(2): {np.tanh(phi):.4f}")
print(f"cosh(2): {np.cosh(phi):.4f}")
print(f"Closed-end density / mouth density: {c[-1]:.4f}")
print(f"Mid-pore density / mouth density: {np.interp(0.5, s, c):.4f}")
print(f"Small-phi estimate 1-phi^2/3 at phi=2: {1 - phi**2 / 3:.3f}")
print(f"Large-phi estimate 1/phi at phi=2: {1 / phi:.3f}")
print(f"Numerical eta at phi=0.2: {small_eta:.4f}")
print(f"Numerical eta at phi=10: {large_eta:.4f}")
print(f"Sampled mean flight length / d: {mean_flight:.3f}")
print(f"Mean square axial step / d^2: {mean_square_step:.4f}")
print(f"Pore diameter d: {d * 1e9:.1f} nm")
print(f"Pore length L: {L * 1e9:.0f} nm")
print(f"Temperature: {T:.0f} K")
print(f"Gas pressure: {pressure / const.torr:.1f} Torr")
print(f"Radical mass: {mass / const.atomic_mass:.0f} u")
print(f"Radical density at mouth: {n0 * 1e-6:.1e} cm^-3")
print(f"Loss probability gamma for phi=2: {gamma:.3e}")
print(f"Mean thermal speed: {vbar * 100:.3e} cm/s")
print(f"Knudsen diffusivity D: {D * 1e4:.3e} cm^2/s")
print(f"Volume loss constant k: {k:.3e} s^-1")
print(f"Unlimited loss rate: {full_rate * 1e-6:.3e} cm^-3 s^-1")
print(f"Average loss rate: {average_rate * 1e-6:.3e} cm^-3 s^-1")
print(f"eta with entrance resistance: {eta_mouth:.4f}")
print(f"Side-wall eta with reactive end wall: {eta_end:.4f}")
print(f"eta, free-molecular transport: {eta_flight:.4f}")
print(f"Same, pore twice as long, phi=2: {eta_flight_long:.4f}")
print(f"Assumed atom diameter: {atom_size * 1e9:.1f} nm")
print(f"phi with pore narrowed by atom size: {phi_narrow:.3f}")
print(f"eta with pore narrowed by atom size: {eta_formula(phi_narrow):.3f}")
print(f"phi with gamma doubled or D halved: {phi_double:.3f}")
print(f"eta with gamma doubled or D halved: {eta_formula(phi_double):.3f}")
print(f"Gas mean free path: {free_path * 1e9:.2e} nm")
print(f"Radical-radical collision rate / k: {radical_collisions / k:.1e}")
print(f"Diffusion time L^2/D: {settling_time * 1e9:.1f} ns")
print(f"Assumed wall site density: {site_density * 1e-18:.1f} nm^-2")
print(f"Site-loss time scale at mouth if consumed: {site_time:.3f} s")
print("OK")
```

Running it gives:

```
Thiele modulus phi: 2.0
eta from formula tanh(phi)/phi: 0.4820
eta from numerical solution: 0.4820
Mouth flux -c'(0), numerical: 1.9281
tanh(2): 0.9640
cosh(2): 3.7622
Closed-end density / mouth density: 0.2658
Mid-pore density / mouth density: 0.4102
Small-phi estimate 1-phi^2/3 at phi=2: -0.333
Large-phi estimate 1/phi at phi=2: 0.500
Numerical eta at phi=0.2: 0.9869
Numerical eta at phi=10: 0.1000
Sampled mean flight length / d: 1.000
Mean square axial step / d^2: 0.6667
Pore diameter d: 2.0 nm
Pore length L: 100 nm
Temperature: 300 K
Gas pressure: 1.0 Torr
Radical mass: 16 u
Radical density at mouth: 1.0e+14 cm^-3
Loss probability gamma for phi=2: 5.333e-04
Mean thermal speed: 6.301e+04 cm/s
Knudsen diffusivity D: 4.200e-03 cm^2/s
Volume loss constant k: 1.680e+08 s^-1
Unlimited loss rate: 1.680e+22 cm^-3 s^-1
Average loss rate: 8.099e+21 cm^-3 s^-1
eta with entrance resistance: 0.4699
Side-wall eta with reactive end wall: 0.4810
eta, free-molecular transport: 0.4610
Same, pore twice as long, phi=2: 0.4704
Assumed atom diameter: 0.3 nm
phi with pore narrowed by atom size: 2.353
eta with pore narrowed by atom size: 0.417
phi with gamma doubled or D halved: 2.828
eta with gamma doubled or D halved: 0.351
Gas mean free path: 7.77e+04 nm
Radical-radical collision rate / k: 1.5e-04
Diffusion time L^2/D: 23.8 ns
Assumed wall site density: 1.0 nm^-2
Site-loss time scale at mouth if consumed: 0.119 s
OK
```
